# Small-polaron band at 0.8 eV in reduced rutile: how does it respond to temperature, coupling and doping?

**Question.** Suppose a reduced TiO₂ (rutile) crystal shows a broad absorption band whose optical conductivity peaks at 0.8 eV at 300 K. I treat it as small-polaron absorption. What happens to the band and to the dc conductivity if I change one thing at a time:

1. heat to 400 K;
2. raise the polaron energy by 10 %;
3. double the carrier density?
4. And what does zero-point motion do to the width?

---

**Answer.** Heating moves the maximum down, stronger coupling moves it up, and doping leaves it in place. Zero-point motion broadens the line.

## The line

Take a chain of equivalent Ti sites with spacing $d$ along the field, a density $n$ of independent polarons, and transfer element $J$ to each neighbour, treated by the golden rule. An electron on site $i$ gains energy $Aq_i$ from a local distortion $q_i$ of stiffness $K$. The polaron energy is $E_p=A^2/2K$. For changes 1–3 the lattice is classical.

With the lattice frozen, moving the electron from site 1 to site 2 costs $A(q_1-q_2)$. Since $\langle q_1\rangle=A/K$ and $\langle q_2\rangle=0$, this cost has mean $2E_p$. Each $q_i$ has variance $kT/K$, so the cost has variance $4E_pkT$. A hop without a photon needs $q_1=q_2$. The cheapest such distortion is $A/2K$ on both sites, at a lattice cost $E_a=E_p/2$. This is the 4:1 relation: the mean optical cost is $2E_p=4E_a$, and the variance is $8E_akT$.

Let $E=\hbar\Omega$ be the photon energy and $g(E)$ the normalised Gaussian with this mean and variance. The field couples neighbours through the current element $edJ/\hbar$. Absorption minus emission, summed over two neighbours, gives

$$\sigma(E)=\frac{2\pi J^2}{\hbar}\,ne^2d^2\,\frac{g(E)-g(-E)}{E}
=\sigma(0)\,\frac{\sinh(E/2kT)}{E/2kT}\,e^{-E^2/(16E_akT)},$$

$$\sigma(0)=\frac{ne^2d^2}{kT}\,\frac{J^2}{\hbar}\sqrt{\frac{\pi}{4E_akT}}\;e^{-E_a/kT}.$$

At the band maximum $g(-E)/g(E)=e^{-E/kT}$ is at most 2 × 10⁻¹⁰ in the cases below, so I drop $g(-E)$ there. Setting the derivative of $g(E)/E$ to zero gives $E^2-4E_aE+8E_akT=0$, whose larger root is the maximum:

$$E_m=2E_a\left[1+\sqrt{1-2kT/E_a}\right],\qquad 4E_a=\frac{E_m^2}{E_m-2kT}.$$

The factor $1/E$ therefore puts the maximum of $\sigma$ below $4E_a$. Your reading gives $4E_a=$ 0.855 eV and $E_a=$ 0.214 eV, whereas dividing the reading by four would give 0.200 eV.

## Signs, by reasoning

**1. Heating.** The centre $4E_a$ of $g$ stays put while $g$ broadens. The factor $1/E$ then pulls the maximum further down. Broadening lowers a normalised Gaussian at energies within one standard deviation of its centre, and the maximum lies there, so the band gets lower. The dc conductivity rises, because here the activated factor outweighs $T^{-3/2}$.

**2. Stronger coupling.** Both $4E_a$ and the hopping barrier grow, so the band moves up and $\sigma(0)$ falls. The band also gets lower: at fixed $y=E/4E_a$,

$$\frac{g(E)}{E}\propto \frac{E_a^{-3/2}}{y}\,e^{-E_a(y-1)^2/kT},$$

and no factor increases with $E_a$.

**3. More carriers.** With $E_p$, $J$ and $T$ fixed, $n$ is a common factor. The whole spectrum doubles and its shape stays the same.

## Sizes, by calculation

Inserting each $E_m$ into the line gives the following, with conductivities relative to the starting state:

| Case | $E_m$ (eV) | $\sigma(0)$ | $\sigma(E_m)$ |
|---|---|---|---|
| Start | 0.8 | 1 | 1 |
| 1. 400 K | 0.780 | 5.14 | 0.876 |
| 2. $E_p$ up 10 % | 0.886 | 0.417 | 0.864 |
| 3. $n$ doubled | 0.8 | 2 | 2 |

Heating shifts the maximum down by 20.3 meV. Stronger coupling raises $E_a$ by 21.4 meV and $4E_a$ by four times as much, 85.5 meV; the maximum itself moves up by 85.9 meV.

## 4. Zero-point motion

Now let each $q_i$ be a quantum oscillator of frequency $\omega$, keeping $A$ and $K$, and hence $E_p$, fixed. Its variance changes from $kT/K$ to $(\hbar\omega/2K)\coth(\hbar\omega/2kT)$. The mean optical cost remains $4E_a$, with $E_a$ still defined as $E_p/2$, while the variance becomes

$$8E_akT\;\longrightarrow\;4E_a\hbar\omega\coth\frac{\hbar\omega}{2kT}.$$

With $x=\hbar\omega/2kT$, the ratio of the quantum to the classical variance is $x\coth x$. This ratio tends to 1 as $x\to0$, and its derivative $(\sinh 2x-2x)/(2\sinh^2x)$ is positive for $x>0$. It therefore exceeds 1, and the line must broaden. Heating lowers $x$ and with it the ratio, so heating broadens the line by a smaller factor than in the classical case.

For an assumed phonon energy $\hbar\omega=$ 50 meV, the standard deviation of $g$ at 300 K grows from 210 to 239 meV. Heating to 400 K multiplies it by 1.10, compared with 1.15 for the classical lattice.